# Bending and Stretching of a Doubly Clamped Nanowire under a Midspan Load

## Problem

A uniform circular wire of diameter $d$ and free length $L\gg d$ is clamped at $x=0$ and $x=L$. It is straight and free of axial tension before loading. A transverse force $F$ at midspan produces the central deflection $c$. The material is linearly elastic, with Young modulus $E$ along the wire. The clamps neither move nor rotate, and slopes are small. Assume the deflection shape

$$w(x)=\frac c2\left[1-\cos\frac{2\pi x}{L}\right].$$

(a) Find the elastic energies of bending and stretching as functions of $c$.

(b) Derive the two restoring forces and show that they are equal when $c=d$. Decide whether the energies are equal there too.

(c) Find the total force and the tangent stiffness at $c=d$, and interpret the axial tension at that point.

(d) Replace the assumed shape by the equilibrium shape under a point load, and find how far the equality moves.

(e) Evaluate the forces for a GaAs wire along [111] with $d=100$ nm and $L=3000$ nm. Estimate the effects of the main assumptions.

## Solution

### (a) The two energies

The shape satisfies the clamping conditions $w=w'=0$ at both ends, and $w(L/2)=c$. Its derivatives are

$$w'=\frac{\pi c}{L}\sin\frac{2\pi x}{L},\qquad
w''=\frac{2\pi^2c}{L^2}\cos\frac{2\pi x}{L}.$$

Let $I$ be the second moment of area of the section. For small slopes the curvature is $w''$, and the bending energy is

$$U_b=\frac{EI}{2}\int_0^L w''^2dx
=\frac{EI}{2}\,\frac{4\pi^4c^2}{L^4}\,\frac L2
=\frac{\pi^4EI}{L^3}c^2,$$

because $\cos^2$ averages to $1/2$ over a full period.

Stretching needs one more consideration. Let $u(x)$ be the axial displacement of the centre line. An element $dx$ acquires the length $\sqrt{(1+u')^2+w'^2}\,dx$, so to leading order its axial strain is

$$\varepsilon=u'+\tfrac12w'^2 .$$

The displacement $u$ is free inside the wire and vanishes at the clamps. Minimizing $\frac{EA}{2}\int\varepsilon^2dx$ with respect to $u$, where $A$ is the section area, gives $(EA\,\varepsilon)'=0$. The tension is therefore uniform. Integrating the strain over the wire removes $u$:

$$\varepsilon L=u(L)-u(0)+\frac12\int_0^Lw'^2dx
=\frac12\,\frac{\pi^2c^2}{L^2}\,\frac L2,
\qquad \varepsilon=\frac{\pi^2c^2}{4L^2}.$$

The stretching energy follows:

$$U_s=\frac{EAL}{2}\varepsilon^2=\frac{\pi^4EA}{32L^3}c^4 .$$

The axial sliding matters. With $u=0$ everywhere the energy would contain the mean of $w'^4$ instead of the square of the mean of $w'^2$. Since $\sin^4$ averages to $3/8$ and the squared average of $\sin^2$ is $1/4$, the stretching energy would be too large by the factor $3/2$.

### (b) The two forces

At equilibrium $U_b+U_s-Fc$ is stationary with respect to $c$. Hence $F=F_b+F_s$, with

$$F_b=\frac{dU_b}{dc}=\frac{2\pi^4EI}{L^3}c,
\qquad
F_s=\frac{dU_s}{dc}=\frac{\pi^4EA}{8L^3}c^3 .$$

These are the magnitudes of the restoring forces. Their ratio is

$$\frac{F_s}{F_b}=\frac{A c^2}{16I}.$$

The modulus and the length have cancelled. For a circle, $A=\pi d^2/4$ and $I=\pi d^4/64$, so $A/I=16/d^2$ and

$$\boxed{\frac{F_s}{F_b}=\frac{c^2}{d^2}}$$

The forces are equal at $c=d$, as was to be shown. Bending provides the larger force below this deflection, and stretching above it.

The energies are not equal there. Their ratio is

$$\frac{U_s}{U_b}=\frac{Ac^2}{32I}=\frac{c^2}{2d^2},$$

which is $1/2$ at $c=d$ and reaches one at $c=\sqrt2\,d$. The difference comes from the powers of $c$: differentiation multiplies a quadratic energy by $2/c$ and a quartic one by $4/c$.

### (c) Stiffness and tension at the crossing

With $k_1=2\pi^4EI/L^3$ the total force is

$$F=k_1c\left(1+\frac{c^2}{d^2}\right),\qquad
\frac{dF}{dc}=k_1\left(1+\frac{3c^2}{d^2}\right).$$

At $c=d$ the force is twice the value extrapolated from small deflections, and the tangent stiffness is four times the initial one.

The tension at $c=d$ has a simple meaning. Using $A=16I/d^2$,

$$T=EA\varepsilon=\frac{16EI}{d^2}\,\frac{\pi^2d^2}{4L^2}=\frac{4\pi^2EI}{L^2}.$$

This is the magnitude of the Euler buckling load of a clamped wire. Indeed, the cosine shape satisfies $EIw''''+Pw''=0$ with $P=4\pi^2EI/L^2$. A compressive force of this size would cancel the bending stiffness for this shape. A tensile force of the same size doubles the restoring force.

### (d) The equilibrium shape under a point load

The cosine shape has one adjustable amplitude, whereas a real wire also adjusts its form. For tension $T$, the wire obeys

$$EIw''''-Tw''=F\,\delta(x-L/2).$$

Integrating once makes $EIw'''-Tw'$ constant on each half, with a jump $F$ at midspan. Odd derivatives change sign under reflection about midspan, so the constant on the left half is $-F/2$:

$$EIw'''-Tw'=-\frac F2 .$$

With $\kappa^2=T/EI$ and $w'=0$ at $x=0$ and $x=L/2$, the solution is

$$w'=q\,\phi,\qquad q=\frac{F}{2T},\qquad
\phi=1-\frac{\cosh\kappa(x-L/4)}{\cosh(\kappa L/4)} .$$

Set $v=\kappa L/4$ and $t=\tanh v/v$. Integration over the left half gives the deflection, and the average of $\phi^2$ is also elementary:

$$c=\frac{qL}{2}(1-t),\qquad
g=\frac1L\int_0^L\phi^2dx=1-\frac{3t}{2}+\frac{1}{2\cosh^2v}.$$

The tension must agree with the elongation: $T=\frac{EA}{2L}\int_0^L w'^2dx=\frac{EA}{2}q^2g$. Since $T=16v^2EI/L^2$ and $I/A=d^2/16$, this gives $q^2=2v^2d^2/(L^2g)$, and therefore

$$\frac cd=\frac{v(1-t)}{\sqrt{2g}} .$$

The force must now be divided into two shares. Multiplying the equilibrium equation by $w$ and integrating by parts, with no boundary terms because of the clamps, gives

$$Fc=EI\int_0^Lw''^2dx+T\int_0^Lw'^2dx .$$

I define the bending and stretching shares as these two terms divided by $c$. For the one-cosine shape they reduce to $2U_b/c=F_b$ and $4U_s/c=F_s$, so the definition agrees with part (b). For the point-load shape the stretching fraction is

$$\frac{T\int w'^2dx}{Fc}=\frac{Tq^2Lg}{2Tq\,c}=\frac{g}{1-t}.$$

Equal shares require $2g=1-t$, that is

$$1+\frac1{\cosh^2v}=\frac{2\tanh v}{v},\qquad \frac cd=v\sqrt{1-t}.$$

The positive root, found numerically, gives $c/d=1.048$. The equality at exactly one diameter thus belongs to the cosine shape; with this division of the force, the point-load shape moves it up by about 5%. The figure depends on the division. If the shares are instead the derivatives $dU_b/dc$ and $dU_s/dc$ along the sequence of equilibrium shapes, they are equal at $c/d=1.069$. The two definitions agree for the cosine because its form does not change with $c$.

The two limits show where the cosine works. For vanishing tension, $EIw'''=-F/2$. The mean of $w''$ over the left half is zero because the slope vanishes at both its ends, so

$$w''=\frac{F(L-4x)}{8EI},\quad
w'=\frac{F(Lx-2x^2)}{8EI},\quad
c=\frac{F}{8EI}\left(\frac{L^3}{8}-\frac{L^3}{12}\right)=\frac{FL^3}{192EI}.$$

The cosine has $2\pi^4\approx194.8$ in place of 192, an excess of 1.5%. For $c\gg d$, bending matters mainly near the clamps and the load, and the wire approaches two straight segments of slope $2c/L$. Then $\varepsilon=2c^2/L^2$, and the vertical components of the two tensions give

$$F\simeq2T\,\frac{2c}{L}=\frac{8EA}{L^3}c^3 .$$

The cosine coefficient is $\pi^4/8\approx12.2$, about 52% too large. The formula for $F$ in part (c) is therefore a good description up to about one diameter, but should not be used for the coefficient of the far cubic regime.

### (e) A GaAs nanowire

As model inputs choose $C_{11}=119$, $C_{12}=54$ and $C_{44}=59$ GPa, which represent zinc-blende GaAs only roughly; wires with wurtzite segments or twins need other constants. A uniaxial stress $\sigma$ along [111] has all its components along the cube axes equal to $\sigma/3$. Each normal strain is then $\sigma/[3(C_{11}+2C_{12})]$ and each engineering shear strain is $\sigma/(3C_{44})$. The strain along [111] is one third of the sum of all six, so

$$E=\frac{3}{\dfrac1{C_{11}+2C_{12}}+\dfrac1{C_{44}}}
=\frac{3}{1/227+1/59}\ \text{GPa}=140.5\ \text{GPa}.$$

With $I=\pi d^4/64=4.909\times10^6\ \text{nm}^4$, the initial stiffness is

$$k_1=\frac{2\pi^4(140.5\times10^9)(4.909\times10^{-30})}{(3.0\times10^{-6})^3}\ \text{N/m}=4.98\ \text{N/m}.$$

One N/m equals one nN/nm, so $F_b=4.976\times100=498$ nN at $c=100$ nm. The cosine model gives the values below. Digits beyond the second serve to compare the models and do not express the accuracy for a real wire.

| $c$ (nm) | $F_b$ (nN) | $F_s$ (nN) | $F$ (nN) |
|---:|---:|---:|---:|
| 50 | 249 | 62 | 311 |
| 100 | 498 | 498 | 995 |
| 200 | 995 | 3981 | 4976 |

At one diameter the total is about 1.0 µN and the tangent stiffness is 19.9 N/m. The energies are 24.9 fJ in bending and 12.4 fJ in stretching, in the ratio two to one found above.

**Shape and strain.** At $c=d$ the point-load solution gives shares of 495 nN (bending) and 453 nN (stretching), and a total of 947 nN. The cosine total is 5% above this; at $c=2d$ it is 12% above the point-load total of 4434 nN. Most of the difference lies in the stretching share, which equals $EA(\int w'^2dx)^2/(2Lc)$. The integral $\int w'^2dx$ is $4.93\,c^2/L$ for the cosine, $4.8\,c^2/L$ for the tension-free point-load shape and $4\,c^2/L$ for two straight segments. Both the point load and the tension therefore reduce it.

The mean axial strain at $c=d$ is 0.274%. The cosine adds a surface bending strain $(d/2)w''(0)=\pi^2d^2/L^2=1.10\%$ at the clamp, 1.37% in all. The point-load shape gives 1.79%. A shape that predicts the force to about 5% can thus miss the local peak strain by much more. The peak lies below an assumed fracture strain of 3%. That figure is rough: it depends strongly on diameter, defects and surface, and bulk GaAs breaks well below it. At $c=2d$, however, the cosine strains alone add to $4(0.274)+2(1.097)=3.3\%$, and the point-load shape gives 5.0%, so the last row of the table may lie beyond fracture. Linear elasticity also weakens at these strains. For rough third-order elastic constants the tensile stress falls below $E\varepsilon$ by about 1% or less at the mean strain for $c=d$, by a few percent at the 1.8% peak, and by about ten percent at 5%. The softening coefficient of 5 in the output below is a cruder assumption, not derived from these constants, and gives larger reductions: 1.4%, 9% and 25%. The forces near $c=d$ are little changed, but the strains quoted for $c=2d$ are only indicative.

**Initial tension.** A strain $\varepsilon_0$ present before loading adds $EAL\varepsilon_0\varepsilon$ to the energy. The added force, relative to $F_b$, is

$$\rho=\frac{\pi^2EA\varepsilon_0c/(2L)}{2\pi^4EIc/L^3}
=\frac{4\varepsilon_0L^2}{\pi^2d^2}.$$

For $\varepsilon_0=10^{-4}$ this is 3.6%. A tensile surface stress $\tau$ that has not relaxed before clamping acts as a tension $\pi d\tau$, equivalent to $\varepsilon_0=4\tau/(Ed)$. For a rough $\tau=1$ N/m, $\varepsilon_0=2.85\times10^{-4}$ and $\rho=10.4\%$. If this force is counted with stretching, equality requires $\rho+c^2/d^2=1$, and the crossing falls to $0.98d$ and $0.95d$ in the two cases. A wire that relaxes before it is clamped does not carry this surface-induced tension.

**Soft clamps.** Let each clamp yield like an extra wire length $b$, both axially and in rotation. If $M_0$ is the clamp moment, then in the linear regime $w'(0)=M_0b/EI$ and $EIw''=M_0-Fx/2$ on the left half. Zero slope at midspan requires $M_0(b+L/2)=FL^2/16$. Integrating the slope gives

$$EIc=\frac{M_0bL}{2}+\frac{M_0L^2}{8}-\frac{FL^3}{96}
=\frac{FL^3}{192}\,\frac{1+8b/L}{1+2b/L}.$$

For $b=50$ nm the bending compliance rises by 9.7%. Axially, the extra length $2b$ is in series with the wire and reduces the stretching stiffness by the factor $L/(L+2b)=0.968$. Applying both factors to the cosine forces multiplies $F_s/F_b$ by $1.097\times0.968=1.06$, which would put the crossing near $0.97d$ if the shape stayed the same. Clamp rotation, however, also lowers $\int w'^2dx$ at a given $c$, and with it the stretching force. Solving the point-load problem with these clamps, and counting their rotational energy as bending, lowers the crossing by only about 0.5%. The effects nearly cancel.

**Shear and finite slope.** The shear force $F/2$ tilts each half by $F/(2\kappa_sGA)$, where $G$ is the transverse shear modulus and $\kappa_s\approx0.9$ is the section's shear factor. The shear deflection is $FL/(4\kappa_sGA)$, and its ratio to $FL^3/(192EI)$ is $48EI/(\kappa_sGAL^2)$. The same elastic constants give $G=38.2$ GPa, and the ratio is 1.4%. It grows as $(d/L)^2$, so short wires need this correction. The largest cosine slope is $\pi d/L=0.105$. Using the full arc length and curvature for the same shape lowers $F_s$ by 0.61%. It lowers $F_b$ by 1.35% if the bending energy is counted per unit of stretched length, and by 0.81% if it is counted per unit of unstretched length.

**Hexagonal section.** For any section with the same $I$ about every transverse axis, part (b) gives equality at $c=4\sqrt{I/A}$. A regular hexagon of side $a$ has $A=3\sqrt3a^2/2$. With $h=\sqrt3a/2$,

$$I=4\int_0^h y^2\left(a-\frac{y}{\sqrt3}\right)dy
=4\left(\frac{ah^3}{3}-\frac{h^4}{4\sqrt3}\right)=\frac{5\sqrt3}{16}a^4 .$$

Hence $c=4a\sqrt{5/24}$, which is 0.913 of the corner-to-corner width and 1.054 of the flat-to-flat width. The equality thus falls below or above one diameter, depending on which width is called the diameter.

**Measured stiffness and thermal motion.** For the assumed values, unrelaxed surface stress raises the small-deflection stiffness by about 10%, and soft clamps lower it by about 9%, since $1/1.097=0.91$. A modulus derived from a measured stiffness is wrong by similar amounts if these effects are present and ignored. Thermal motion is negligible: at 300 K, $\sqrt{k_BT_{\rm abs}/k_1}=0.029$ nm, where $T_{\rm abs}$ is the absolute temperature. The numerical output below lists the values used.

## Computed values

```
diameter d = 100 nm, length L = 3000 nm
C11, C12, C44 (rough) = 119, 54, 59 GPa
E along [111] = 140.5 GPa
transverse shear modulus G = 38.2 GPa
area A = 7854.0 nm^2
second moment I = 4.9087e+06 nm^4
linear stiffness k1 = 4.976 N/m (= nN/nm)
c = 50 nm: F_b = 248.8 nN, F_s = 62.2 nN, sum = 311.0 nN
c = 100 nm: F_b = 497.6 nN, F_s = 497.6 nN, sum = 995.2 nN
c = 200 nm: F_b = 995.2 nN, F_s = 3980.7 nN, sum = 4975.9 nN
total force at c = d: 0.9952 uN
tangent stiffness at c = d (differences) = 19.90 N/m
bending energy at c = d = 24.879 fJ
stretching energy at c = d = 12.440 fJ
equal forces at c/d = 1.00000
equal energies at c/d = 1.41421
frozen/relaxed stretching energy = 1.5000
mean axial strain at c = d = 0.274 %
bending strain at clamp, one cosine = 1.097 %
axial tension at c = d = 3025 nN
--- true point-load shape ---
equal shares at c/d = 1.0478
at c = d: bending share = 494.6 nN
at c = d: stretching share = 452.7 nN
at c = d: total force = 947.4 nN
one-cosine total / true total = 1.0505
one-cosine / true linear stiffness = 1.0147
peak strain at clamp = 1.79 %
rough fracture strain = 3 %
--- other neglected effects, at c = d ---
largest slope = 0.1047
finite slope: change of F_b = -1.35 %
finite slope: change of F_s = -0.61 %
shear / bending deflection (linear) = 1.36 %
shear factor used (rough) = 0.9
hexagon, corner width d: equal forces at c/d = 0.9129
hexagon: same c / flat-to-flat width = 1.0541
residual strain 1e-04: added force / F_b = 3.6 %
surface stress 1 N/m: equivalent strain = 2.85e-04
surface stress: added force / F_b = 10.4 %
extra length per soft clamp b = 50 nm
soft clamps: linear bending compliance x 1.0968
soft clamps: stretching stiffness x 0.9677
elastic softening coefficient (rough) = 5
softening of axial stress at mean strain = 1.4 %
thermal rms deflection at 300 K = 0.0289 nm
```
